Finding the field in a polar quantum well from its redshift

**Question**

I have two GaN quantum wells between thick AlGaN barriers, with roughly 30 % Al. They were grown along the polar axis and differ, as far as I know, only in width. At low temperature and weak excitation, the 5 nm well emits 150 meV below the 4 nm well. I was told to find the internal field by using "the triangular limit".

I am stuck on the confinement energies. In an ordinary well they depend on the width, so some of the redshift should come from them and not from the field. I also don't know the band offsets or the hole mass well. How can I extract a field without them, and how far should I trust it?

**Answer**

In the triangular limit each carrier is held against one interface and does not feel the other. Its confinement energy then depends on the field but not on the width, and it cancels when you subtract the two emission energies.

**The emission energy**

Let e > 0, let F be the magnitude of the field in the well, and let the field push the electron towards +z. The well runs from z = 0 to z = L. Both band edges fall by eFz across it. The electron collects at z = L, where the conduction edge is lowest, and the hole at z = 0, where the valence edge is highest.

Measure each carrier's confinement energy from the band edge at its own corner, and call these energies ε_e and ε_h. Relative to the valence edge at z = 0, the electron level is E_g − eFL + ε_e and the hole level is −ε_h. Their difference, less the exciton binding energy E_X, is the emission energy:

E(L) = E_g − eFL + ε_e + ε_h − E_X

**Why the corner energies do not contain L**

Let x be the distance from a carrier's corner into the well. There

−(ħ²/2m) ψ″ + eFx ψ = ε ψ

Write x = ls and choose l so that ħ²/(2ml²) = eFl, which means

l = (ħ²/2meF)^(1/3)

Dividing by eFl and setting η = ε/(eFl) gives

d²ψ/ds² = (s − η) ψ

The solution that decays into the well is Ai(s − η). If the interface is a hard wall, Ai(−η) = 0, so η = −a₁ = 2.338, where a₁ is the first zero of Ai:

ε = |a₁| eFl

For a flat barrier of height V₀, the wave function outside is exp(qx) with q² = 2m(V₀ − ε)/ħ². Since 2ml²/ħ² = 1/(eFl), this gives ql = √(v − η), with v = V₀/(eFl). Matching ψ′/ψ at the interface, with the same mass on both sides, gives

Ai′(−η)/Ai(−η) = √(v − η)

The offset changes the energy but brings in no L. A solution exists only if V₀ exceeds about 1.02 eFl; a lower flat barrier cannot hold the carrier at its corner. For a hole of mass 1.00 m₀ at 1.5 MV/cm, the offset must be above about 97 meV. With rough values (masses 0.20 and 1.00 m₀, offsets 0.42 and 0.18 eV) and F = 1.5 MV/cm, the electron energy is 380 meV for a hard wall and 266 meV for the finite barrier. For the hole the values are 222 and 141 meV. These large differences cancel in the subtraction.

**The field**

If F and E_X are the same in both wells,

E(L₁) − E(L₂) = eF(L₂ − L₁)

and therefore

F = 150 meV / (e × 1 nm) = 0.15 V/nm = **1.5 MV/cm**

The conversion is 1 MV/cm = 0.1 V/nm. The rest of this answer tests the assumptions.

**Is the well wide enough?**

The electron is the lighter carrier and reaches further. At 1.5 MV/cm its length l is 1.08 nm, and its classical turning point for a hard corner is |a₁|l = 2.5 nm from the interface. That is inside a 4 nm well, but a tail remains at the far side.

To size its effect, put a second hard wall at s = S = L/l. The solution is now Ai(s − η) + c Bi(s − η). The zero at S fixes c = −Ai(S − η)/Bi(S − η), and the zero at s = 0 then requires

Ai(−η) = Bi(−η) Ai(S − η)/Bi(S − η)

Let η = −a₁ + δ with δ small. The left side is Ai(a₁ − δ) ≈ −δ Ai′(a₁). On the right, set δ = 0 and define t = S + a₁. The Wronskian Ai Bi′ − Ai′ Bi = 1/π, taken at a₁, gives Bi(a₁) = −1/[π Ai′(a₁)]. Hence, to leading order,

δ = Ai(t) / [π Ai′(a₁)² Bi(t)]

and the level rises by eFl δ. For large t the ratio Ai/Bi tends to ½ exp(−4t^(3/2)/3), so the error dies out quickly with width.

The formula gives 5.6 meV at 4 nm and 0.5 meV at 5 nm. Direct solution of the Schrödinger equation gives 6.05 and 0.50 meV. The narrow well is raised more, so the hard-wall redshift at 1.5 MV/cm is 155.5 meV, not 150.

With the finite offsets and flat barriers, the computed redshift is 150.2 meV. The finite barrier lowers the electron's corner energy to 266 meV, so its turning point moves in from 2.5 nm to 266/150 ≈ 1.8 nm from its own interface, and less of its tail reaches the far side. The far barrier is finite too, so it raises the level less than a hard wall would. The result hardly depends on the masses: it is 150.1 meV with a 10 % heavier electron and 150.2 meV with a hole twice as heavy.

**The opposite limit**

Your worry about confinement is justified in a weak field. Measure z from the well centre. The field's potential is then odd, while the ground-state density of the symmetric well is even, so the first-order energy shift vanishes. For hard walls the redshift that remains as F → 0 is

(π²ħ²/2)(1/m_e + 1/m_h)(1/L₁² − 1/L₂²)

It contains no field at all, yet dividing it by e(L₂ − L₁) would still produce a "field". For the finite wells above with a true field of 0.10 MV/cm, the slope rule returns 0.255 MV/cm, of which 0.233 is already present at zero field. Since l varies as F^(−1/3), the hard-corner turning point is then about 2.5 × 15^(1/3) ≈ 6.2 nm, beyond either well. Make this comparison before you use the rule.

**Are the barriers thick enough?**

The field itself must not change with L. Count fields and polarizations as positive along the direction of the well field. Without free charge at the interfaces, the displacement is continuous:

ε₀κ_w F_w + P_w = ε₀κ_b F_b + P_b

Suppose also that there is no net voltage over one well and one barrier of thickness L_b:

F_w L + F_b L_b = 0

Substituting F_b = −F_w L/L_b gives ε₀F_w(κ_w + κ_b L/L_b) = P_b − P_w. With F_∞ = (P_b − P_w)/(ε₀κ_w) and r = κ_b/κ_w,

F_w = F_∞ / (1 + rL/L_b)

For L_b ≫ L this is the constant F_∞. Otherwise the potential drops of the two wells differ by

e[F_w(L₂)L₂ − F_w(L₁)L₁] = eF_∞(L₂ − L₁) / [(1 + rL₁/L_b)(1 + rL₂/L_b)]

because the cross terms rL₁L₂/L_b cancel in the numerator.

Take κ_w = 10, κ_b = 9.5, F_∞ = 1.5 MV/cm and L_b = 50 nm. The drops differ by 150/(1.076 × 1.095) = 127 meV. The computed redshift, without the exciton, is 130 meV. It is larger mainly because the corner energies fall when the field falls, and the field is lower in the wider well. To first order, the sum ε_e + ε_h changes by e times the change of field times the sum of the carriers' mean distances from their own interfaces. That sum is about 1.27 nm (5 nm less the separation of 3.73 nm given below), and the two well fields differ by 0.024 MV/cm, which gives about 3 meV. The barrier field is stronger beside the wider well and takes back about 0.4 meV, and the far interface adds about 0.2 meV.

The slope rule would therefore report 1.30 MV/cm. The actual well fields are 1.39 and 1.37 MV/cm, so the result is about 6 % too low relative to them and 13 % too low relative to F_∞. "Thick" here means some forty times the well width or more if you want F_∞ to a few per cent: in this model the slope is still 7 % too low with 100 nm barriers and 3.5 % too low with 200 nm barriers.

**The exciton**

A wider well keeps the electron and hole further apart: their mean separation grows from 2.74 to 3.73 nm, where a carrier found in a barrier is counted at the interface because the field acts only in the well. I averaged their Coulomb attraction over the z-densities, held fixed, and solved for the in-plane motion. With the in-plane hole mass taken equal to the 1.00 m₀ used along z, the binding energy falls from 21.3 to 17.4 meV; in-plane masses of 0.3 and 2.0 m₀ give a loss of 3.2 and 4.1 meV instead of 3.9. Because binding lowers the emission energy, the loss of 3.9 meV works against the redshift:

150.2 − 3.9 = 146.3 meV

In this model a redshift of 150 meV needs 1.54 MV/cm, which is 2.5 % above the direct answer.

**Free carriers**

A pair density n in the well opposes the field by roughly en/(ε₀κ_w), or 0.018 MV/cm at 10¹¹ cm⁻². Differentiating the level energies with respect to F gives

dE/dF = −e(⟨z_e⟩ − ⟨z_h⟩)

so applying this field over the whole separation gives a blueshift of 0.018 MV/cm × 3.73 nm, or 7 meV, in the 5 nm well. The charges are spread out rather than held in two thin sheets, which brings the shift down to about 6 meV. This counts electrostatic screening of the field only, not exchange-correlation or screening of the exciton. If the 4 nm well is empty, the whole shift is missing from your redshift. If both wells hold the same density, only the difference in separation counts, and about 2 meV is missing. Lower the excitation power until the emission energies stop moving. This removes the effect of photocarriers, but not that of carriers supplied by doping.

**How this compares with real samples**

The masses, offsets and permittivities used here are rough values for GaN/AlGaN, and they are not fitted to your sample. For barriers with 30 % Al strained to GaN, commonly used polarization constants give a step of about 2.2 to 2.7 µC/cm², depending on the parameter set, or F_∞ ≈ 2.5 to 3.0 MV/cm. Barriers of this composition hundreds of nanometres thick generally do not stay fully strained to GaN, so the strain state of your sample also enters. With truly thick barriers, a result of 1.5 MV/cm would therefore be low. It could mean thinner barriers, free carriers, less Al or a wrong width difference. In this model it corresponds to a polarization step of only 1.33 µC/cm². In a multiple-well sample, check the assumption of thick barriers. For 10 nm barriers, the formula above reduces the difference in drops by a factor 1/(1.38 × 1.475) ≈ 0.49. The change in the corner energies makes up part of the loss, but the computed slope is still only 0.57 F_∞ for F_∞ = 1.5 MV/cm and 0.54 F_∞ for 2.5 MV/cm. In a single well, the surface and the doping may also impose a different voltage condition.

Temperature matters too. With the valence offset of 0.18 eV used here, the hole lies only 39 meV below its barrier edge, and with 0.15 eV only 19 meV. The thermal energy at 300 K is 26 meV, so low-temperature data are the safer choice. Interband tunnelling inside the well is not a concern, since the drop across 5 nm is 0.75 eV and the gap is about 3.5 eV. I have left out valence-band mixing, alloy disorder and lateral localization; they matter here to the extent that they differ between your samples.

**What to measure next**

Check the widths first. One GaN monolayer is about 0.26 nm, which is a quarter of your width difference. If the true difference is 1.26 nm, the field is 1.19 MV/cm; if it is 0.74 nm, the field is 2.03 MV/cm. Either error outweighs the far-wall and exciton corrections. A series of several widths, all well beyond the electron's turning point, would let you fit a slope and see whether it is constant. A nearly constant slope does not prove that the barriers are thick, however. With 50 nm barriers and F_∞ = 1.5 MV/cm, the computed slope falls only from 1.30 MV/cm between 4 and 5 nm to 1.18 MV/cm between 7 and 8 nm. The numerical output below gives the remaining values.

Table of computed values

```
Narrow well width: 4.0 nm
Wide well width: 5.0 nm
Observed redshift: 150.0 meV
Inferred field: 1.500 MV/cm
Inferred field, other unit: 0.150 V/nm
Electron mass: 0.20 m0
Hole mass: 1.00 m0
Conduction-band offset: 0.42 eV
Valence-band offset: 0.18 eV
Relative permittivity, well: 10.0 (none)
Relative permittivity, barrier: 9.5 (none)
Gap of the well material: 3.50 eV
First Airy zero: -2.3381 (none)
Electron Airy length: 1.083 nm
Hole Airy length: 0.633 nm
Electron turning point, hard corner: 2.532 nm
Hole turning point, hard corner: 1.481 nm
Electron corner energy, hard: 379.8 meV
Hole corner energy, hard: 222.1 meV
Electron corner energy, finite: 266.0 meV
Hole corner energy, finite: 141.2 meV
Far-wall shift 4 nm, numerical: 6.05 meV
Far-wall shift 4 nm, formula: 5.60 meV
Far-wall shift 5 nm, numerical: 0.50 meV
Far-wall shift 5 nm, formula: 0.50 meV
Redshift at 1.5 MV/cm, hard walls: 155.5 meV
Redshift at 1.5 MV/cm, finite walls: 150.2 meV
Redshift, finite walls + exciton: 146.3 meV
Field for 150 meV, hard walls: 1.440 MV/cm
Field for 150 meV, finite walls: 1.498 MV/cm
Field for 150 meV, with exciton: 1.537 MV/cm
Exciton binding, 4 nm: 21.3 meV
Exciton binding, 5 nm: 17.4 meV
Emission energy, 4 nm: 3.286 eV
Emission energy, 5 nm: 3.140 eV
Weak-field test, true field: 0.100 MV/cm
Weak-field test, inferred field: 0.255 MV/cm
Finite barrier thickness: 50 nm
Well field, 4 nm, finite barrier: 1.394 MV/cm
Well field, 5 nm, finite barrier: 1.370 MV/cm
Change of drop, finite barrier: 127.3 meV
Redshift, finite barrier, no exciton: 130.4 meV
Redshift, electron mass +10 %: 150.1 meV
Redshift, hole mass doubled: 150.2 meV
Electron-hole separation, 4 nm: 2.74 nm
Electron-hole separation, 5 nm: 3.73 nm
Screening field at 1e11 cm^-2: 0.018 MV/cm
Blueshift if only 5 nm well holds it: 6.8 meV
Polarization step for 1.5 MV/cm: 1.33 uC/cm2
One monolayer: 0.26 nm
Field if width step is 1 ML larger: 1.19 MV/cm
Field if width step is 1 ML smaller: 2.03 MV/cm
Electron escape depth: 154 meV
Hole escape depth: 39 meV
Thermal energy at 300 K: 25.9 meV
Potential drop across 5 nm: 0.75 eV
```
